# Ternary diffusion matrices: from the volume-fixed to the solvent-fixed frame: test program

```python
"""Ternary diffusion: volume-fixed frame to solvent-fixed frame.

Result under test: if both matrices multiply the same molar concentration
gradients of solutes 1 and 2, then
    D_solvent = M D_volume,  M_ik = delta_ik + c_i V_k / (c_0 V_0),
    det(D_solvent) = det(D_volume) / phi_0,  phi_0 = c_0 V_0.
c_i: molar concentration (mol/cm^3); V_i: partial molar volume (cm^3/mol);
index 0: solvent (Ni); 1: Cr; 2: Al. Diffusivities are in cm^2/s.
The alloy parameters are rough typical values for fcc Ni-Cr-Al.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

# Rough model inputs
temperature = 1373.0                                # K
mole_fraction = np.array([0.82, 0.10, 0.08])
lattice_ni = 3.59                                   # angstrom, hot nickel
lattice_slope = np.array([0.0, 0.11, 0.18])         # angstrom per mole fraction
D_volume = np.array([[0.6, 0.4], [0.4, 1.4]]) * 1e-10
gradient = np.array([0.3, -0.5])                    # mol/cm^4
layer = 100e-4                                      # cm


def total_volume(n0, n1, n2):
    """Volume in cm^3 of an fcc crystal holding n0, n1, n2 moles."""
    n = n0 + n1 + n2
    a = lattice_ni + (lattice_slope[1] * n1 + lattice_slope[2] * n2) / n
    return n * constants.N_A / 4 * (a * 1e-8) ** 3


def partial_volumes(amounts):
    """Analytic derivatives of the crystal volume with respect to amounts."""
    x = np.asarray(amounts) / np.sum(amounts)
    mean_slope = lattice_slope @ x
    a = lattice_ni + mean_slope
    return (constants.N_A / 4 * 1e-24 * a**2
            * (a + 3 * (lattice_slope - mean_slope)))


def frame_matrix(c, V):
    return np.eye(2) + np.outer(c[1:], V[1:]) / (c[0] * V[0])


def complete(solutes):
    """Find the solvent concentration that fills one cm^3."""
    c1, c2 = solutes
    c0 = brentq(lambda s: total_volume(s, c1, c2) - 1, 0.01, 0.3,
                xtol=1e-16, rtol=1e-14)
    return np.array([c0, c1, c2])


# Test 1: arbitrary laboratory fluxes, referred separately to each frame
rng = np.random.default_rng(7)
worst_det = 0.0
for trial in range(200):
    phi = rng.dirichlet([2.0, 2.0, 2.0])
    V = rng.uniform(0.5, 3.0, 3)
    c = phi / V
    lab = rng.normal(size=(3, 2))      # flux of each species per unit gradient
    volume_velocity = V @ lab
    solvent_velocity = lab[0] / c[0]
    DV = -(lab - np.outer(c, volume_velocity))[1:]
    DS = -(lab - np.outer(c, solvent_velocity))[1:]
    scale = np.linalg.norm(DV) ** 2 + np.linalg.norm(DS) ** 2
    assert np.allclose(DS, frame_matrix(c, V) @ DV, rtol=1e-9,
                       atol=1e-10 * np.sqrt(scale))
    error = abs(np.linalg.det(DS) * phi[0] - np.linalg.det(DV)) / scale
    worst_det = max(worst_det, error)
assert worst_det < 1e-10

# Test 2: partial volumes and the two volume identities
c = mole_fraction / total_volume(*mole_fraction)
V = partial_volumes(c)
step = 1e-5
for i in range(3):
    shift = np.zeros(3)
    shift[i] = step
    slope = (total_volume(*(mole_fraction + shift))
             - total_volume(*(mole_fraction - shift))) / (2 * step)
    assert abs(slope / V[i] - 1) < 1e-7
assert abs(c @ V - 1) < 1e-12

ratio_jacobian = np.zeros((2, 2))
for j in range(2):
    shift = np.zeros(2)
    shift[j] = step
    plus, minus = complete(c[1:] + shift), complete(c[1:] - shift)
    assert abs(V @ (plus - minus) / (2 * step)) < 1e-5 * V[0]
    ratio_jacobian[:, j] = (plus[1:] / plus[0]
                            - minus[1:] / minus[0]) / (2 * step)

# Worked example and Test 3: gradients of moles per mole of solvent
phi = c * V
M = frame_matrix(c, V)
D_solvent = M @ D_volume
det_volume = np.linalg.det(D_volume)
det_solvent = np.linalg.det(D_solvent)
eig_volume = np.sort(np.linalg.eigvals(D_volume).real)
eig_solvent = np.sort(np.linalg.eigvals(D_solvent).real)
assert abs(det_solvent * phi[0] / det_volume - 1) < 1e-10
assert np.allclose(ratio_jacobian, M / c[0], rtol=1e-5, atol=1e-5)
D_ratio = D_solvent @ np.linalg.inv(ratio_jacobian) / c[0]
eig_ratio = np.sort(np.linalg.eigvals(D_ratio).real)
assert np.allclose(eig_ratio, eig_volume, rtol=1e-5, atol=0)
assert abs(np.linalg.det(D_ratio) / det_volume - 1) < 1e-5

# Fluxes from species velocities, compared with the transformed matrix
J_volume = -D_volume @ gradient
J_ni = -(V[1:] @ J_volume) / V[0]
v_ni = J_ni / c[0]
J_solvent = c[1:] * (J_volume / c[1:] - v_ni)
assert np.allclose(J_solvent, -D_solvent @ gradient, rtol=1e-10, atol=0)

# Test 4: decay rates of the conservation law in the solvent coordinate
cells, width = 16, 1e-4                             # width in cm
d_xi = c[0] * width                                 # moles of solvent per cm^2


def ratio_rate(flat):
    r = flat.reshape(2, cells)
    c0 = 1 / total_volume(1.0, r[0], r[1])
    conc = r * c0
    c0_face = (c0 + np.roll(c0, -1)) / 2
    flux = -D_solvent @ (c0_face * (np.roll(conc, -1, axis=1) - conc) / d_xi)
    return (-(flux - np.roll(flux, 1, axis=1)) / d_xi).ravel()


base = np.repeat(c[1:] / c[0], cells)
jacobian = np.zeros((2 * cells, 2 * cells))
for j in range(2 * cells):
    shift = np.zeros(2 * cells)
    shift[j] = step
    jacobian[:, j] = (ratio_rate(base + shift)
                      - ratio_rate(base - shift)) / (2 * step)
rates = np.sort(-np.linalg.eigvals(jacobian).real)
wave_sq = (2 - 2 * np.cos(2 * np.pi * np.arange(cells) / cells)) / width**2
expected = np.sort(np.outer(eig_volume, wave_sq).ravel())
assert np.max(np.abs(rates - expected)) < 1e-5 * expected[-1]
decay_slow = rates[2] / wave_sq[1]                  # two zero rates come first
decay_fast = rates[-1] / wave_sq.max()
assert abs(decay_fast / eig_solvent[1] - 1) > 0.05

# Sizes of neglected effects
ends = [complete(c[1:] + s * gradient * layer / 2) for s in (-1, 1)]
V_ends = [partial_volumes(e) for e in ends]
factor_ends = [1 / (e[0] * v[0]) for e, v in zip(ends, V_ends)]
volume_change = np.max(np.abs(V_ends[1] / V_ends[0] - 1))
det_ends = []
for e in ends:
    D_end = D_volume.copy()
    D_end[0, 1] *= e[1] / c[1]
    D_end[1, 0] *= e[2] / c[2]
    det_ends.append(np.linalg.det(D_end) / det_volume)
k_ev = constants.k / constants.e
activation, vacancy_energy, dT = 2.8, 1.6, 10.0     # eV, eV, K; rough
D_factor = np.exp(activation / k_ev * (1 / temperature
                                       - 1 / (temperature + dT)))
vacancies = np.exp(-vacancy_energy / (k_ev * temperature))
gb_width, grain, D_gb = 0.5e-7, 0.1, 3e-6           # cm, cm, cm^2/s; rough
gb_share = 2 * gb_width / grain * D_gb / D_volume[0, 0]


def show(label, values, unit, form=".4f"):
    text = ", ".join(format(float(v), form) for v in np.ravel(values))
    print(f"{label}: {text} {unit}".rstrip())


show("Temperature", temperature, "K", ".0f")
show("Mole fractions Ni, Cr, Al", mole_fraction, "", ".2f")
show("Lattice parameter of Ni", lattice_ni, "angstrom", ".2f")
show("Lattice slopes Cr, Al", lattice_slope[1:], "angstrom", ".2f")
show("Partial volumes Ni, Cr, Al", V, "cm3/mol")
show("Concentrations Ni, Cr, Al", c, "mol/cm3", ".6f")
show("Volume fractions Ni, Cr, Al", phi, "", ".5f")
show("M 11, 12, 21, 22", M, "", ".5f")
show("det M", np.linalg.det(M), "", ".5f")
show("1/phi_Ni", 1 / phi[0], "", ".5f")
print("Matrix order 11, 12, 21, 22; 1 = Cr, 2 = Al")
show("D volume frame", D_volume * 1e10, "1e-10 cm2/s")
show("D solvent frame", D_solvent * 1e10, "1e-10 cm2/s")
show("det D volume frame", det_volume * 1e20, "1e-20 cm4/s2", ".5f")
show("det D solvent frame", det_solvent * 1e20, "1e-20 cm4/s2", ".5f")
show("Determinant ratio", det_solvent / det_volume, "", ".5f")
show("Eigenvalues volume frame", eig_volume * 1e10, "1e-10 cm2/s")
show("Eigenvalues solvent frame", eig_solvent * 1e10, "1e-10 cm2/s")
show("Eigenvalue ratios", eig_solvent / eig_volume, "")
show("Eigenvalues, mole-ratio form", eig_ratio * 1e10, "1e-10 cm2/s")
show("Grid decay, slow and fast", [decay_slow * 1e10, decay_fast * 1e10],
     "1e-10 cm2/s")
show("Gradients Cr, Al", gradient, "mol/cm4", ".2f")
show("Volume-frame flux Cr, Al", J_volume * 1e11, "1e-11 mol/(cm2 s)")
show("Volume-frame flux Ni", J_ni * 1e11, "1e-11 mol/(cm2 s)")
show("Solvent-frame flux Cr, Al", J_solvent * 1e11, "1e-11 mol/(cm2 s)")
show("Ni velocity in volume frame", v_ni * 1e7 * 3600, "nm/h", ".3f")
show("Random test, worst scaled error", worst_det, "", ".1e")
show("Layer thickness", layer * 1e4, "um", ".0f")
show("1/phi_Ni at layer ends", factor_ends, "", ".5f")
show("Largest partial-volume change", volume_change * 100, "%")
show("det D volume, ends/middle", det_ends, "")
show("Rough activation energy", activation, "eV", ".1f")
show("Temperature error", dT, "K", ".0f")
show("Resulting factor in D, det D", [D_factor, D_factor**2], "", ".3f")
show("Rough vacancy energy", vacancy_energy, "eV", ".1f")
show("Vacancy site fraction", vacancies, "", ".1e")
show("Boundary width", gb_width * 1e7, "nm", ".1f")
show("Grain size", grain * 10, "mm", ".1f")
show("Rough boundary diffusivity", D_gb, "cm2/s", ".1e")
show("Boundary/lattice ratio, direct Cr flux term only", gb_share * 100, "%", ".1f")
print("all good")
```

Output:

```
Temperature: 1373 K
Mole fractions Ni, Cr, Al: 0.82, 0.10, 0.08
Lattice parameter of Ni: 3.59 angstrom
Lattice slopes Cr, Al: 0.11, 0.18 angstrom
Partial volumes Ni, Cr, Al: 6.9648, 7.6142, 8.0275 cm3/mol
Concentrations Ni, Cr, Al: 0.115253, 0.014055, 0.011244 mol/cm3
Volume fractions Ni, Cr, Al: 0.80272, 0.10702, 0.09026
M 11, 12, 21, 22: 1.13332, 0.14056, 0.10666, 1.11245
det M: 1.24577
1/phi_Ni: 1.24577
Matrix order 11, 12, 21, 22; 1 = Cr, 2 = Al
D volume frame: 0.6000, 0.4000, 0.4000, 1.4000 1e-10 cm2/s
D solvent frame: 0.7362, 0.6501, 0.5090, 1.6001 1e-10 cm2/s
det D volume frame: 0.68000 1e-20 cm4/s2
det D solvent frame: 0.84712 1e-20 cm4/s2
Determinant ratio: 1.24577
Eigenvalues volume frame: 0.4343, 1.5657 1e-10 cm2/s
Eigenvalues solvent frame: 0.4488, 1.8875 1e-10 cm2/s
Eigenvalue ratios: 1.0334, 1.2055
Eigenvalues, mole-ratio form: 0.4343, 1.5657 1e-10 cm2/s
Grid decay, slow and fast: 0.4343, 1.5657 1e-10 cm2/s
Gradients Cr, Al: 0.30, -0.50 mol/cm4
Volume-frame flux Cr, Al: 0.2000, 5.8000 1e-11 mol/(cm2 s)
Volume-frame flux Ni: -6.9036 1e-11 mol/(cm2 s)
Solvent-frame flux Cr, Al: 1.0419, 6.4735 1e-11 mol/(cm2 s)
Ni velocity in volume frame: -21.564 nm/h
Random test, worst scaled error: 8.3e-17
Layer thickness: 100 um
1/phi_Ni at layer ends: 1.25937, 1.23246
Largest partial-volume change: 0.0261 %
det D volume, ends/middle: 0.9784, 1.0328
Rough activation energy: 2.8 eV
Temperature error: 10 K
Resulting factor in D, det D: 1.187, 1.408
Rough vacancy energy: 1.6 eV
Vacancy site fraction: 1.3e-06
Boundary width: 0.5 nm
Grain size: 1.0 mm
Rough boundary diffusivity: 3.0e-06 cm2/s
Boundary/lattice ratio, direct Cr flux term only: 5.0 %
all good
```
